# Apparent Thermionic Barrier of a Contact with Gaussian Dipole Patches: a numerical check

```python
"""
Result under test: many wide patches in parallel, with Gaussian barriers
(mean phi_mean, standard deviation sigma), emit thermionically like one
uniform contact of barrier
    phi_apparent = phi_mean - sigma**2 / (2 kT).
phi_mean : mean barrier top above the metal Fermi level, working field (eV)
sigma    : standard deviation of the patch barriers (eV)
kT       : thermal energy (eV);  s = sigma / kT
field    : mean field in the oxide (V/nm);  film : oxide thickness (nm)
radius   : patch radius (nm);  image : image-force coefficient (eV nm)
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit, j1
from scipy.stats import norm
from scipy.integrate import quad, simpson

q, m_e, hbar, h = const.e, const.m_e, const.hbar, const.h
k_B, eps0 = const.k, const.epsilon_0
k_eV = k_B / q
rng = np.random.default_rng(12345)

# ---------- inputs: round, rough typical values for metal/TiO2 ----------
phi_mean, sigma, T = 0.90, 0.06, 360.0
field, film, radius = 0.03, 20.0, 50.0
eps_optical, mobility = 6.0, 1.0            # mobility in cm2/Vs
eps_interface, dipole_length, dipole_density = 10.0, 0.1, 1e14  # -, nm, cm-2
contact_side = 10.0                         # micrometre
kT = k_eV * T
s = sigma / kT
richardson = 4 * np.pi * q * m_e * k_B**2 / h**3 * 1e-4   # A/cm2/K2

# ---------- emission of one patch from a sum over states ----------
def emission_from_states(barrier, temperature):
    """Current density (A/cm2) from k-space integration of v_z times f."""
    energy = k_B * temperature
    k_max = np.sqrt(2 * m_e * 45 * energy) / hbar
    nodes, weights = np.polynomial.legendre.leggauss(160)
    k = 0.5 * k_max * (nodes + 1)
    w = 0.5 * k_max * weights
    kz, kp = np.meshgrid(k, k, indexing="ij")
    kinetic = hbar**2 * (kz**2 + kp**2) / (2 * m_e)
    occupation = expit(-(barrier * q + kinetic) / energy)
    integrand = 2 * np.pi * kp * (hbar * kz / m_e) * occupation
    return 2 * q / (2 * np.pi)**3 * (w @ integrand @ w) * 1e-4

for barrier in (0.6, 0.9):
    for temperature in (300.0, 420.0):
        law = richardson * temperature**2 * np.exp(
            -barrier / (k_eV * temperature))
        assert abs(emission_from_states(barrier, temperature) / law - 1) < 1e-6

# ---------- Gaussian average by quadrature ----------
z = np.linspace(-12, 12, 4801)
area_weight = np.exp(-z**2 / 2)
area_weight /= area_weight.sum()

def apparent_by_quadrature(mean, spread, energy):
    boltzmann = np.exp(-(mean + spread * z) / energy)
    return -energy * np.log(np.sum(area_weight * boltzmann))

for spread in (0.02, 0.06, 0.09):
    for temperature in (300.0, 360.0, 420.0):
        e = k_eV * temperature
        numeric = apparent_by_quadrature(phi_mean, spread, e)
        assert abs(numeric - (phi_mean - spread**2 / (2 * e))) < 1e-8
phi_app = phi_mean - sigma**2 / (2 * kT)

# ---------- which patches carry the current ----------
current_weight = area_weight * np.exp(-sigma * z / kT)
current_weight /= current_weight.sum()
phi_carrier = np.sum(current_weight * (phi_mean + sigma * z))
carrier_sd = np.sqrt(np.sum(current_weight * (phi_mean + sigma * z)**2)
                     - phi_carrier**2)
assert abs(phi_carrier - (phi_mean - sigma**2 / kT)) < 1e-8
assert abs(carrier_sd - sigma) < 1e-7
half_area = norm.cdf(-s)
assert abs(current_weight[z < -s].sum() - 0.5) < 3e-3
assert abs(area_weight[z < -s].sum() - half_area) < 1e-3

# ---------- Arrhenius slope and recovery of sigma ----------
def slope_barrier(temperature):
    beta, step = 1 / (k_eV * temperature), 1e-3
    log_current = [-b * apparent_by_quadrature(phi_mean, sigma, 1 / b)
                   for b in (beta - step, beta + step)]
    return -(log_current[1] - log_current[0]) / (2 * step)

temperatures = np.array([300.0, 330.0, 360.0, 390.0, 420.0])
for temperature in temperatures:
    expected = phi_mean - sigma**2 / (k_eV * temperature)
    assert abs(slope_barrier(temperature) - expected) < 1e-6
apparent_list = [apparent_by_quadrature(phi_mean, sigma, k_eV * t)
                 for t in temperatures]
line = np.polyfit(1 / (2 * k_eV * temperatures), apparent_list, 1)
assert abs(np.sqrt(-line[0]) - sigma) < 1e-6 and abs(line[1] - phi_mean) < 1e-6

# ---------- other distributions ----------
u = np.linspace(-np.sqrt(3), np.sqrt(3), 4001)
uniform_mean = simpson(np.exp(-sigma * u / kT), x=u) / (2 * np.sqrt(3))
shift_uniform = kT * np.log(uniform_mean)
inside = np.abs(z) <= 3
cut_mean = (np.sum((area_weight * np.exp(-sigma * z / kT))[inside])
            / area_weight[inside].sum())
shift_cut = kT * np.log(cut_mean)
shift = phi_mean - phi_app
assert shift_uniform < shift - 0.005 and shift_cut < shift - 0.002

# ---------- finite number of patches ----------
second = np.sum(area_weight * np.exp(-2 * sigma * z / kT))
first = np.sum(area_weight * np.exp(-sigma * z / kT))
assert abs((second / first**2 - 1) / (np.exp(s**2) - 1) - 1) < 1e-7
mild = np.exp(0.5 * rng.standard_normal((20000, 50))).mean(axis=1)
assert abs(mild.std() / mild.mean()
           / np.sqrt((np.exp(0.25) - 1) / 50) - 1) < 0.04
patch_area = np.pi * radius**2
n_large = int(round((contact_side * 1e3)**2 / patch_area))
n_medium, n_small = int(round(1e6 / patch_area)), int(round(1e5 / patch_area))

def sampled_barriers(n_patches, n_contacts):
    draws = phi_mean + sigma * rng.standard_normal((n_contacts, n_patches))
    values = -kT * np.log(np.exp(-draws / kT).mean(axis=1))
    return np.percentile(values, [16, 50, 84])

large = sampled_barriers(n_large, 400)
medium = sampled_barriers(n_medium, 4000)
small = sampled_barriers(n_small, 20000)
assert abs(large[1] - phi_app) < 0.002
assert phi_mean > small[1] > medium[1] > large[1]
spread_large = np.sqrt((np.exp(s**2) - 1) / n_large)
n_for_5_percent = (np.exp(s**2) - 1) / 0.05**2

# ---------- dipole layer: step, geometry, random counts ----------
def half_space_fraction(x, r):
    return 1 - x / np.sqrt(x**2 + r**2)

def film_fraction(x, r, d):
    """On-axis potential of a disc on one of two grounded plates."""
    total = 0.0
    for n in range(400):
        total = total + (half_space_fraction(2 * n * d + x, r)
                         - half_space_fraction(2 * (n + 1) * d - x, r))
    return total

density_per_nm2 = sigma * eps0 * eps_interface / (q * dipole_length * 1e-9) * 1e-18
density_sigma = density_per_nm2 * 1e14      # cm-2

def charge_pair_potential(height):
    """Potential (V) of a disc of +e/-e pairs by integrating Coulomb's law."""
    a = dipole_length
    def ring(r):
        return r * (1 / np.hypot(r, height - a / 2)
                    - 1 / np.hypot(r, height + a / 2))
    value = quad(ring, 0, radius, points=[1, 5], limit=300)[0]
    return density_per_nm2 * 1e9 * q / (2 * eps0 * eps_interface) * value

step_numeric = charge_pair_potential(1.4) - charge_pair_potential(-1.4)
assert abs(step_numeric / (sigma * half_space_fraction(1.4, radius)) - 1) < 1e-3
kk = np.linspace(1e-9, 20, 400001)
hankel = radius * j1(kk * radius) * np.exp(-1.4 * kk) * (
    -np.expm1(-2 * kk * (film - 1.4))) / (-np.expm1(-2 * kk * film))
assert abs(simpson(hankel, x=kk) - film_fraction(1.4, radius, film)) < 1e-4
points = rng.random((2_000_000, 2))
cells = (points * 200).astype(int)
counts = np.bincount(cells[:, 0] * 200 + cells[:, 1], minlength=40000)
assert abs(counts.var() / counts.mean() - 1) < 0.04
dipoles_in_patch = dipole_density * 1e-14 * patch_area
sigma_random = (sigma * dipole_density / density_sigma
                / np.sqrt(dipoles_in_patch))

# ---------- neglected: finite film and patch width ----------
image = q / (16 * np.pi * eps0 * eps_optical) * 1e9
x_top = np.sqrt(image / field)
lowering_image = 2 * np.sqrt(image * field)
phi_flat = phi_mean + lowering_image
x = np.arange(0.4, 8.0, 0.01)

def barrier_top(step, r):
    step = np.atleast_1d(step)[:, None]
    profile = phi_flat - image / x - field * x + step * film_fraction(x, r, film)
    return profile.max(axis=1)

zs = np.linspace(-8, 8, 641)
tops = barrier_top(sigma * zs, radius)
plate_tops = phi_flat + sigma * zs - 2 * np.sqrt(
    image * (field + sigma * zs / film))
assert np.max(np.abs(tops - plate_tops)) < 1e-3
ws = np.exp(-zs**2 / 2)
shift_geometry = phi_mean + kT * np.log(
    np.sum(ws * np.exp(-tops / kT)) / ws.sum())
assert 0.7 < shift_geometry / shift < 1
depth = sigma**2 / kT
keep_wide = (phi_mean - barrier_top(-depth, radius)[0]) / depth
keep_narrow = (phi_mean - barrier_top(-depth, 2.0)[0]) / depth
assert keep_wide > 0.85 and keep_narrow < 0.6

# ---------- neglected: tunnelling near the barrier top ----------
# Semiclassical: reflection at the steep metal side is left out. It can outweigh
# the tunnelling gain and reverse the sign of the barrier change.
xt = np.linspace(0.02, film, 4000)
profile = phi_flat - image / xt - field * xt
energies = np.linspace(0, phi_mean + 15 * kT, 1500)
kappa_unit = np.sqrt(2 * m_e * q) / hbar * 1e-9
action = np.array([np.sqrt(np.clip(profile - e, 0, None)).sum()
                   for e in energies]) * kappa_unit * (xt[1] - xt[0])
curvature = 2 * image / x_top**3 * q * 1e18
hbar_omega = hbar * np.sqrt(curvature / m_e) / q
transmission = np.where(energies < phi_mean, expit(-2 * action),
                        expit(2 * np.pi * (energies - phi_mean) / hbar_omega))
tunnel_factor = simpson(transmission * np.exp(-(energies - phi_mean) / kT),
                        x=energies) / kT
c = hbar_omega / (2 * kT)
assert abs(tunnel_factor - c / np.sin(c)) < 0.1

# ---------- neglected: drift-limited emission, mass, degeneracy ----------
v_emit = np.sqrt(k_B * T / (2 * np.pi * m_e)) * 100          # cm/s
band_density = 2 * (2 * np.pi * m_e * k_B * T / h**2)**1.5 * 1e-6
assert abs(richardson * T**2 / (q * band_density) / v_emit - 1) < 1e-6
def drift_factor(local_field):
    return 1 / (1 + v_emit / (mobility * local_field * 1e7))
field_carrier = field - depth / film
common_drift = -kT * np.log(drift_factor(field))
patch_drift = -kT * np.log(drift_factor(field_carrier) / drift_factor(field))

J_uniform = richardson * T**2 * np.exp(-phi_mean / kT)
J_patchy = richardson * T**2 * np.exp(-phi_app / kT)

print(f"mean barrier {phi_mean:.2f} eV, sigma {sigma:.3f} eV, T {T:.0f} K")
print(f"field {field*10:.2f} MV/cm, film {film:.0f} nm, patch radius {radius:.0f} nm")
print(f"optical permittivity {eps_optical:.0f}, mobility {mobility:.0f} cm2/Vs")
print(f"thermal energy kT = {kT:.5f} eV, sigma/kT = {s:.3f}")
print(f"shift sigma^2/(2kT) = {shift:.4f} eV")
print(f"apparent barrier = {phi_app:.4f} eV")
print(f"current-weighted mean barrier = {phi_carrier:.4f} eV")
print(f"its distance below the mean = {depth:.4f} eV")
print(f"area fraction carrying half the current = {100*half_area:.2f} %")
print(f"Richardson constant, free mass = {richardson:.2f} A/cm2/K2")
print(f"current density, uniform contact = {J_uniform:.3e} A/cm2")
print(f"current density, patchy contact = {J_patchy:.3e} A/cm2")
print(f"current enhancement = {J_patchy/J_uniform:.3f}")
for t, value in zip(temperatures, apparent_list):
    print(f"{t:.0f} K: apparent {value:.4f} eV, slope {slope_barrier(t):.4f} eV")
print(f"from line in 1/(2kT): sigma {np.sqrt(-line[0]):.4f} eV, mean {line[1]:.4f} eV")
print(f"shift, uniform distribution of same sigma = {shift_uniform:.4f} eV")
print(f"shift, Gaussian cut at 3 sigma = {shift_cut:.4f} eV")
print(f"patch area = {patch_area:.0f} nm2")
for name, n, v in (("100 um2", n_large, large), ("1 um2", n_medium, medium),
                   ("0.1 um2", n_small, small)):
    print(f"{name}, {n} patches: median {v[1]:.4f}, 16-84% {v[0]:.4f}-{v[2]:.4f} eV")
print(f"relative current spread, 100 um2 contact = {100*spread_large:.1f} %")
print(f"patches for 5 % current spread = {n_for_5_percent:.0f}")
print(f"dipole: length {dipole_length:.1f} nm, interface permittivity {eps_interface:.0f}")
print(f"dipole density spread needed for sigma = {density_sigma:.2e} cm-2")
print(f"assumed mean dipole density = {dipole_density:.1e} cm-2")
print(f"dipoles in one patch = {dipoles_in_patch:.0f}")
print(f"sigma of patch-averaged barriers from random placement only = {1000*sigma_random:.2f} meV")
print(f"barrier top distance from metal = {x_top:.2f} nm")
print(f"image-force lowering (in mean barrier) = {lowering_image:.4f} eV")
print(f"shift with finite film and patch, at patch centres = {shift_geometry:.4f} eV")
print(f"dip kept at barrier top, radius {radius:.0f} nm = {100*keep_wide:.1f} %")
print(f"dip kept at barrier top, radius 2 nm = {100*keep_narrow:.1f} %")
print(f"area within that distance of patch rim = {200*x_top/radius:.1f} %")
print(f"tunnelling factor on current, metal-side reflection left out = {tunnel_factor:.3f}")
print(f"tunnelling as barrier change, metal-side reflection left out = {-1000*kT*np.log(tunnel_factor):.1f} meV")
print(f"emission velocity {v_emit:.2e}, drift velocity {mobility*field*1e7:.2e} cm/s")
print(f"drift limit from mean field, common factor on current (upper bound) = {drift_factor(field):.4f}")
print(f"same as barrier change if ignored (lower bound for these inputs) = {1000*common_drift:.1f} meV")
print(f"field in current-carrying patches = {field_carrier*10:.3f} MV/cm")
print(f"extra drift effect in those patches = {1000*patch_drift:.1f} meV")
print(f"factor 2 in prefactor (mass) as barrier = {1000*kT*np.log(2):.1f} meV")
print(f"occupation at carrying barrier top = {np.exp(-phi_carrier/kT):.1e}")
print(f"back-injection ratio at {field*film:.2f} V = {np.exp(-field*film/kT):.1e}")
print("verified")
```

It prints:

```
mean barrier 0.90 eV, sigma 0.060 eV, T 360 K
field 0.30 MV/cm, film 20 nm, patch radius 50 nm
optical permittivity 6, mobility 1 cm2/Vs
thermal energy kT = 0.03102 eV, sigma/kT = 1.934
shift sigma^2/(2kT) = 0.0580 eV
apparent barrier = 0.8420 eV
current-weighted mean barrier = 0.7840 eV
its distance below the mean = 0.1160 eV
area fraction carrying half the current = 2.66 %
Richardson constant, free mass = 120.17 A/cm2/K2
current density, uniform contact = 3.917e-06 A/cm2
current density, patchy contact = 2.542e-05 A/cm2
current enhancement = 6.491
300 K: apparent 0.8304 eV, slope 0.7607 eV
330 K: apparent 0.8367 eV, slope 0.7734 eV
360 K: apparent 0.8420 eV, slope 0.7840 eV
390 K: apparent 0.8464 eV, slope 0.7929 eV
420 K: apparent 0.8503 eV, slope 0.8005 eV
from line in 1/(2kT): sigma 0.0600 eV, mean 0.9000 eV
shift, uniform distribution of same sigma = 0.0449 eV
shift, Gaussian cut at 3 sigma = 0.0533 eV
patch area = 7854 nm2
100 um2, 12732 patches: median 0.8420, 16-84% 0.8404-0.8435 eV
1 um2, 127 patches: median 0.8456, 16-84% 0.8335-0.8553 eV
0.1 um2, 13 patches: median 0.8562, 16-84% 0.8306-0.8792 eV
relative current spread, 100 um2 contact = 5.7 %
patches for 5 % current spread = 16451
dipole: length 0.1 nm, interface permittivity 10
dipole density spread needed for sigma = 3.32e+13 cm-2
assumed mean dipole density = 1.0e+14 cm-2
dipoles in one patch = 7854
sigma of patch-averaged barriers from random placement only = 2.04 meV
barrier top distance from metal = 1.41 nm
image-force lowering (in mean barrier) = 0.0849 eV
shift with finite film and patch, at patch centres = 0.0496 eV
dip kept at barrier top, radius 50 nm = 92.5 %
dip kept at barrier top, radius 2 nm = 33.2 %
area within that distance of patch rim = 5.7 %
tunnelling factor on current, metal-side reflection left out = 1.132
tunnelling as barrier change, metal-side reflection left out = -3.8 meV
emission velocity 2.95e+06, drift velocity 3.00e+05 cm/s
drift limit from mean field, common factor on current (upper bound) = 0.0924
same as barrier change if ignored (lower bound for these inputs) = 73.9 meV
field in current-carrying patches = 0.242 MV/cm
extra drift effect in those patches = 6.1 meV
factor 2 in prefactor (mass) as barrier = 21.5 meV
occupation at carrying barrier top = 1.1e-11
back-injection ratio at 0.60 V = 4.0e-09
verified
```
